# Why surface inversion lowers the reverse current of a gated diode

**Q.** I have a gated diode on p-type silicon, with the n+ region reverse biased by a fixed $V_R$. As I raise the gate voltage, the leakage rises to a plateau, then drops when the surface inverts. The silicon under the gate is still depleted, and depleted silicon generates carriers. Why does the current fall?

**A.** Two generators lie under the gate: defects in the depleted silicon, and states at the oxide interface. Inversion stops the second and leaves the first running. The electrons that gather at the surface refill an interface state just after it has emitted an electron. The emission is undone, and no electron–hole pair is left over.

**Q.** Isn't it simpler to say that inversion brings the surface back to equilibrium, so that generation has nothing to drive it?

**A.** No. Without reverse bias the surface is in equilibrium at every gate voltage, so there is no net generation and no drop. With reverse bias, inversion does not restore equilibrium. Measure the potential $\psi$ from the neutral substrate, and let $v_t=kT/q$ and $\phi_F=v_t\ln(N_A/n_i)$. I assume non-degenerate carriers. I also take the two quasi-Fermi levels as flat through the depleted layer and along the gate: the substrate sets the hole level and the n+ region sets the electron level, lower by $qV_R$. Then

$$p=n_i e^{(\phi_F-\psi)/v_t},\qquad n=n_i e^{(\psi-\phi_F-V_R)/v_t}.$$

In the product $\psi$ cancels:

$$np=n_i^2e^{-V_R/v_t}.$$

For $V_R=1$ V at 300 K this is $1.6\times10^{-17}\,n_i^2$, in depletion and in inversion alike, as long as the levels are flat. In depletion the generated electrons waiting to flow to the n+ region raise $np$ above this value, at the far end of the 5 µm gate treated below to about $10^{-6}\,n_i^2$ at a surface potential of 0.61 V and to about $10^{-2}\,n_i^2$ at $\phi_F$, which is still well below $n_i^2$; it passes $0.1\,n_i^2$ about 0.1 V below $\phi_F$, past the lower end of the plateau. In inversion the generated holes leaving the surface act in the same way and raise $np$ at threshold to between $10^{-7}$ and $10^{-6}\,n_i^2$. The drive towards generation, $n_i^2-np$, has hardly changed. What has changed is how easily a state can complete a pair.

**Q.** What does a state have to do to complete one?

**A.** It must emit an electron to the conduction band, and then emit a hole to the valence band. Hole emission means that a valence electron jumps up into the empty state. Each step has a reverse process. The rates are

- from a filled state: electron emission $e_n$ and hole capture $c_pp$;
- from an empty state: hole emission $e_p$ and electron capture $c_nn$.

In equilibrium each process balances its own reverse. With filled fraction $f_0$ and densities $n_0,p_0$,

$$e_nf_0=c_nn_0(1-f_0),\qquad e_p(1-f_0)=c_pp_0f_0.$$

Multiplying these and cancelling $f_0(1-f_0)$ gives $e_ne_p=c_nc_pn_i^2$, because $n_0p_0=n_i^2$. Let $x$ be the height of the state above the intrinsic level, and $x_F$ that of the equilibrium Fermi level, both in units of $kT$. Then $n_0=n_ie^{x_F}$, and Fermi statistics, without a degeneracy factor for the state, give $(1-f_0)/f_0=e^{x-x_F}$. The first balance becomes $e_n=c_nn_ie^{x}$, and the product then gives $e_p=c_pn_ie^{-x}$. I assume that these emission rates keep their equilibrium values under bias.

Under bias the filled fraction $f$ is steady when filling equals emptying:

$$(c_nn+e_p)(1-f)=(e_n+c_pp)f.$$

With $S=c_nn+e_p+e_n+c_pp$, this gives

$$f=\frac{c_nn+e_p}{S},\qquad 1-f=\frac{e_n+c_pp}{S}.$$

The net pair rate of one state is electron emission minus electron capture:

$$g=e_nf-c_nn(1-f)=\frac{e_nc_nn+e_ne_p-c_nn\,e_n-c_nc_pnp}{S}.$$

The first and third terms cancel, leaving

$$g=\frac{c_nc_p(n_i^2-np)}{c_nn+e_p+e_n+c_pp}.$$

The numerator is the drive. Surface electrons act through the term $c_nn$ in the denominator.

**Q.** How does that term show that refilling is the cause?

**A.** Take the surface hole density as negligible. After an electron emission the state is empty, and two processes compete to fill it. Electron capture wins with probability

$$P=\frac{c_nn}{c_nn+e_p},$$

and the pair is completed with probability $1-P$. Multiplying the emission rate $e_nf$ by $1-P$ gives

$$e_n\,\frac{c_nn+e_p}{S}\,\frac{e_p}{c_nn+e_p}=\frac{e_ne_p}{S},$$

which is $g$ in this limit. Generation is the rate of completed emissions. The fraction undone, $P$, is not itself the fractional loss of generation, because refilling also raises $f$ and with it the emission rate $e_nf$.

Consider a midgap state with $e_n=100$ /s and $e_p=10$ /s. With no carriers at the surface it makes $100\times10/110=9.09$ pairs per second. At $n_s=3n_i$, electron capture runs at 300 /s. The pair rate is $1000/410=2.44$ /s, and a fraction $300/310=0.968$ of the emissions is undone. A random simulation of the competing processes, with negligible holes, gave 2.441 /s and 0.9677. The emission rate has meanwhile risen from 9.09 to $100\times310/410=75.6$ /s, so the pair rate falls by 73%, not 97%. A state $3kT$ higher has 99.8% of its emissions undone at this density and loses only 13% of its pair rate, because $c_nn$ is still small beside its $e_n$ in the denominator.

At $n_s=N_A=10^{16}$ cm$^{-3}$, capture runs at $10^8$ /s. One emission in $10^7$ is then completed, and the pair rate falls to $10^{-5}$ /s.

**Q.** My interface has states throughout the gap. Do they all switch off together?

**A.** No, so we must sum over them. Let $D_{it}$ be uniform in energy, let the capture coefficients not depend on energy, and let the states act independently. Define $r=\sqrt{c_n/c_p}$ and take $\sqrt{c_nc_p}\,n_i$ out of the denominator:

$$S=\sqrt{c_nc_p}\,n_i\left[re^x+\frac{e^{-x}}r+a\right],\qquad a=\frac{rn_s}{n_i}+\frac{p_s}{rn_i}.$$

With $y=x+\ln r$, the first two terms are $e^y+e^{-y}=2\cosh y$. An energy step is $kT\,dy$, so the generation per area is

$$G_s=D_{it}kT\sqrt{c_nc_p}\,n_i\left(1-\frac{n_sp_s}{n_i^2}\right)I(a),\qquad I(a)=\int_{-\infty}^{\infty}\frac{dy}{a+2\cosh y}.$$

Infinite limits are good while the contributing states lie well inside the gap. Put $t=e^y$, so that $dy=dt/t$:

$$I=\int_0^\infty\frac{dt}{t^2+at+1}.$$

For $0\le a<2$, write $a=2\cos\theta$ and complete the square:

$$I=\int_0^\infty\frac{dt}{(t+\cos\theta)^2+\sin^2\theta}
=\frac{\pi/2-\arctan(\cot\theta)}{\sin\theta}=\frac{\theta}{\sin\theta}.$$

For $a>2$, write $a=2\cosh b$. The denominator factors into $(t+e^b)(t+e^{-b})$, and partial fractions give

$$I=\frac1{2\sinh b}\left[\ln\frac{t+e^{-b}}{t+e^b}\right]_0^\infty=\frac{b}{\sinh b}.$$

The two forms meet at $I=1$ for $a=2$. With no carriers, $a=0$, $\theta=\pi/2$ and $I=\pi/2$. Taking out this largest value,

$$G_s=n_is_0\left(1-\frac{n_sp_s}{n_i^2}\right)F(a),\qquad s_0=\frac{\pi}{2}\sqrt{c_nc_p}\,kT\,D_{it},\qquad F=\frac{2}{\pi}I.$$

Here $s_0$ is the surface generation velocity. $F$ is one on a carrier-free surface and falls as either carrier becomes abundant.

**Q.** What happens deep in inversion?

**A.** For large $a$, $b\approx\ln a$ and $\sinh b\approx a/2$, so

$$F\approx\frac{4\ln a}{\pi a}.$$

The logarithm counts states. Those with $|y|$ well below $\ln a$ have $2\cosh y\ll a$, so electron capture dominates their denominators and they contribute almost equally. States well beyond $|y|=\ln a$ were already slow, because one of their two emission steps is slow.

Abundant holes suppress generation too. They empty a state just after it has emitted a hole, which undoes that step. This sets the lower end of the plateau, near $\psi_s=\phi_F$. I would not carry the formula into accumulation, where a flat electron quasi-Fermi level is no longer a safe assumption.

**Q.** So where on the gate sweep should the drop appear?

**A.** It is half complete when $F=1/2$, which requires $a=3.72$. With holes negligible, $n_s=3.72\,n_i/r$, and the expression for $n$ gives

$$\psi_{1/2}=\phi_F+V_R+v_t\ln\frac{3.72}{r}.$$

The usual threshold, $n_s=N_A$, lies at $\psi_s=2\phi_F+V_R$. Unless $r$ is far from one, the drop is therefore centred near $\psi_s=\phi_F+V_R$, where weak inversion begins, and well before threshold.

To turn $\psi_s$ into a gate voltage we need the surface field. The charge density at potential $\psi=uv_t$ is $-q[N_A(1-e^{-u})+n_be^u]$, with $n_b=(n_i^2/N_A)e^{-V_R/v_t}$. Poisson's equation is then

$$\frac{d^2\psi}{dz^2}=\frac q\varepsilon\left[N_A(1-e^{-u})+n_be^u\right].$$

Multiply by $2\,d\psi/dz$ and integrate from the neutral substrate, where the field $E$ vanishes:

$$E^2=\frac{2qv_t}{\varepsilon}\left[N_A(u+e^{-u}-1)+n_b(e^u-1)\right].$$

Adding the potential across the oxide, without interface charge, gives $V_G-V_{FB}=\psi_s+\varepsilon E_s/C_{ox}$. Here $V_{FB}$ is the flat-band voltage and voltages are referred to the substrate.

**Q.** And the depleted silicon underneath: why does its current not fall as well?

**A.** If the bulk states lie at midgap, its generating part widens until the surface is slightly past the start of weak inversion; after that it moves deeper and keeps its width. States away from midgap need more electrons to be suppressed, so their generating part goes on widening further into weak inversion. For midgap bulk states with equal electron and hole lifetimes $\tau$, the same pair-rate formula gives, per volume,

$$g_b=\frac{n_i^2-np}{\tau(n+p+2n_i)}.$$

Where both carriers are scarce, this is $n_i/2\tau$. It falls to half where $p=2n_i$ on the substrate side and where $n=2n_i$ on the surface side, that is, at

$$\psi_1=\phi_F-v_t\ln2,\qquad \psi_2=\phi_F+V_R+v_t\ln2.$$

Treat these smooth edges as sharp. Between them $u\gg1$ and the electron charge is small, so $E^2\approx(2qN_A/\varepsilon)(\psi-v_t)$. The width is

$$W_g=\int_{\psi_1}^{\psi_2}\frac{d\psi}{E}
=\sqrt{\frac{2\varepsilon}{qN_A}}\left(\sqrt{\psi_2-v_t}-\sqrt{\psi_1-v_t}\right).$$

Once the surface potential is well above $\psi_2$, it no longer appears in this result. Electrons suppress bulk generation too, but only in the layer near the surface where $n>2n_i$, about 50 nm thick at threshold in the device below.

**Q.** Can you put numbers on one device?

**A.** Take silicon at 300 K with $n_i=10^{10}$ cm$^{-3}$, $N_A=10^{16}$ cm$^{-3}$, 20 nm of oxide and $V_R=1$ V. For the interface, take $D_{it}=10^{10}$ cm$^{-2}$eV$^{-1}$, $c_n=10^{-8}$ and $c_p=10^{-9}$ cm$^3$/s. The bulk lifetime is 50 µs. Then $r=3.16$, $v_t=25.85$ mV and

$$s_0=\frac{\pi}{2}\,(3.16\times10^{-9})(0.02585)(10^{10})=1.28\ \text{cm/s}.$$

The full surface current density is $qn_is_0=2.06$ nA/cm$^2$. In the table, $J_s$ and $J_b$ are the surface and bulk parts in nA/cm$^2$ of gate area; the fixed current of the junction itself is left out. The $n_s$ column is for a flat electron level, that is, a very short gate; in a 5 µm gate the generated electrons raise the far-end density in the first two rows to a few times $10^8$ cm$^{-3}$.

| $\psi_s$ (V) | $V_G-V_{FB}$ (V) | $n_s$ (cm$^{-3}$) | $J_s$ | $J_b$ |
|---|---|---|---|---|
| 0.607 | 0.86 | $2.5\times10^{-3}$ | 2.06 | 0.12 |
| 1.210 | 1.57 | $3.3\times10^{7}$ | 2.05 | 0.31 |
| 1.361 | 1.75 | $1.2\times10^{10}$ | 1.03 | 0.34 |
| 1.714 | 2.15 | $1.0\times10^{16}$ | $1.2\times10^{-5}$ | 0.35 |

The second row is the current peak, 2.36 nA/cm$^2$. The third is half suppression, 0.40 V of gate voltage before threshold. At threshold, the last row, $a=3.16\times10^6$ and $F=6.0\times10^{-6}$. This value counts states out to about 0.39 eV on either side and assumes a uniform $D_{it}$; a density rising towards the band edges as $\cosh(\Delta/0.08\ \text{eV})$, with $\Delta$ the distance from midgap, gives $8\times10^{-5}$ relative to its own carrier-free rate. What remains is bulk current.

Between the peak and threshold the depletion width grows from 391 to 467 nm. The generating slab at threshold is 217 nm wide by numerical integration and 216 nm by the formula. Its current is $qn_iW_g/2\tau=0.35$ nA/cm$^2$.

The cause can also be isolated in the calculation. Keep the threshold value of $n_s$, but forbid electron capture by the interface states: $F$ returns to 1.000. This violates detailed balance, so it is a thought experiment and not a possible device.

**Q.** Can I use the size of the drop to measure my interface?

**A.** Yes, at fixed $V_R$ and temperature, provided the surface current outweighs the growth of the bulk current, $V_R$ is many times $v_t$, and the gate is short. The drop here is 2.01 nA/cm$^2$. Dividing by $qn_i$ gives 1.25 cm/s, about 2% below the model's $s_0$, mainly because the bulk part still grows a little after the peak. That error grows as the bulk lifetime shortens: with the same interface the drop is 9% low for 10 µs and 54% low for 1 µs. With 50 µs but $V_R=0.1$ V it is 12% low. These figures are for midgap bulk states. For states 0.2 eV from midgap with the same carrier-free generation rate, the 2% and 9% become about 5% and 20%.

The drop yields the product $\sqrt{c_nc_p}\,D_{it}$, so you need the capture coefficients to obtain $D_{it}$, and the product itself is uncertain by the field enhancement estimated below. It also favours states near midgap: on the plateau the weight $1/(2\cosh y)$ falls to half at $|y|=1.32$, or 34 meV on either side of its centre.

**Q.** How close is this to a real device?

**A.** The parameters are rough typical values for a well-annealed Si/SiO$_2$ interface. A damaged interface can have a far larger $D_{it}$, and $J_s$ grows in proportion as long as the electron level stays flat along the gate. In a 5 µm gate the generated electrons move the current peak down to about $\psi_s=0.46$ V and hold $J_s$ there, averaged along the gate, about 10% below $qn_is_0$ for $10^{11}$ and about 37% below for $10^{12}$ cm$^{-2}$eV$^{-1}$; at the latter density the interface charge left out of $V_G$ can shift the gate voltage by about 0.36 V between $\psi_s=1.21$ V and threshold, and by at most 1 V if every state in the gap changed its charge. Capture coefficients are poorly known and vary with energy, so the absolute current is less certain than the mechanism.

Of the neglected effects I estimated at 300 K, field-assisted hole emission changes $s_0$ most. At the field of the current peak, lowering of the Coulomb barrier, for states that attract the emitted hole, could raise it by a factor of up to about 3.6 in a one-dimensional estimate (about 2 when averaged over emission directions), and phonon-assisted tunnelling by about 1.25 to 1.4, depending on the hole mass. Both factors grow with the field, the first from 2.6 at $\psi_s=\phi_F$ to 4.1 at threshold, so such a plateau would slope upwards. Even with both included, the estimated $F$ at threshold is $3\times10^{-5}$, so the suppression survives.

Temperature matters more for the absolute current: from 300 to 350 K, $n_i$ rises about 35-fold once the shrinking of the gap is included (28-fold with the gap held at 1.12 eV), and both generation currents contain that factor. In a triangular well with the surface field at threshold, quantum confinement raises the lowest electron level of a (100) surface by about 30 meV (mass $0.92\,m_e$), and that of the four lighter valleys by about 51 meV; on a (111) surface the shift is about 46 meV. These exceed $kT$, so the classical $n_s$ at threshold is rough. The (100) levels exceed $kT$ at half suppression as well (28 and 47 meV); the electron sheet density there is about 0.6 of the classical one, which corresponds to about 12 mV in $\psi_{1/2}$. Since $F$ varies nearly as $1/n_s$, a tenfold error there would still leave strong suppression.

**Q.** Does the gate length matter?

**A.** It can, because generated electrons must reach the n+ region. Let $N$ be their extra number per area, $D$ their diffusivity and $G$ the total generation per area. Then $D\,N''=-G$, with $N=0$ at the n+ edge and $N'=0$ at the far end, a distance $L$ away. Integrating twice gives $N(L)=GL^2/2D$. These electrons occupy a layer about $v_t/E_s$ thick, so they add $N(L)E_s/v_t$ to the surface density.

For $L=5$ µm and a mobility of 500 cm$^2$/Vs, this is $3.3\times10^8$ cm$^{-3}$ at the current peak. By itself it lowers $F$ at the far end to 0.97. The density grows as $L^2$, so a 50 µm gate would give about $3\times10^{10}$ cm$^{-3}$ if generation stayed at full rate. That exceeds $n_i$, so generation could not stay at full rate. In such a long gate the electrons suppress part of the plateau before the gate inverts the surface, and the drop underestimates $s_0$. Solving the same equation with $G$ set by the local electron density, the drop for this device falls 4 to 5% below $s_0$ at 5 µm, nearly a quarter below at 20 µm, and to about half at 50 µm.

## Values computed for the example and the checks

```
Inputs (rough): T = 300 K, n_i = 1.0e+10 cm^-3, gap = 1.12 eV
N_A = 1.0e+16 cm^-3, V_R = 1.00 V, oxide = 20 nm
relative permittivity: Si 11.7, SiO2 3.9
D_it = 1.0e+10 cm^-2 eV^-1, thermal speed = 1.0e+07 cm/s
cross-sections: electron 1.0e-15, hole 1.0e-16 cm^2
bulk lifetime = 50 us, gate length = 5.0 um
surface electron mobility = 500 cm2/Vs
v_t = 25.852 mV, phi_F = 0.3572 V, r = 3.1623
c_n = 1.00e-08 cm^3/s, c_p = 1.00e-09 cm^3/s
s0 = 1.2841 cm/s, full surface current = 2.0574 nA/cm^2
np/n_i^2 in depletion and inversion = 1.59e-17
midgap state: e_n = 100.0 /s, e_p = 10.0 /s
midgap pair rate, no carriers = 9.091 /s
midgap pair rate, n_s = 3 n_i: formula 2.4390 /s
  same, random race = 2.4412 /s
emissions undone, n_s = 3 n_i: formula 0.9677, race 0.9677
at n_s = N_A: electron capture = 1.00e+08 /s
  midgap pair rate = 1.00e-05 /s
  completed fraction = 1.00e-07
F at n_s = N_A: 6.025e-06; with electron capture off: 1.00000
half suppression: a = 3.7222, n_s/n_i = 1.1771
psi_s(V) VG-VFB(V) n_s(cm^-3) F  J_surf J_bulk J_total(nA/cm^2)
0.6072 0.8616 2.52e-03 1.000e+00 2.057e+00 0.1177 2.1751 deep depletion
1.1072 1.4542 6.31e+05 9.999e-01 2.057e+00 0.2775 2.3348 later depletion
1.2097 1.5727 3.33e+07 9.967e-01 2.051e+00 0.3053 2.3558 current peak
1.3572 1.7422 1.00e+10 5.363e-01 1.103e+00 0.3405 1.4439 n_s = n_i
1.3614 1.7470 1.18e+10 5.000e-01 1.029e+00 0.3412 1.3699 half
1.7143 2.1512 1.00e+16 6.025e-06 1.240e-05 0.3475 0.3475 n_s = N_A
1.8143 2.3948 4.79e+17 1.577e-07 3.244e-07 0.3475 0.3475 beyond
gate voltage from half suppression to threshold = 0.4042 V
depletion width: peak 391.2 nm, threshold 467.2 nm
bulk generating width at threshold: numeric 216.91 nm, formula 216.39 nm
s0 recovered from the current drop = 1.2535 cm/s
current drop = 2.0083 nA/cm^2
Neglected effects, estimated sizes:
lateral flow: far-end n_s = 3.33e+08 cm^-3, F = 0.9678
silicon field: peak 0.0605, threshold 0.0728 MV/cm
oxide field at threshold = 0.2185 MV/cm
s0 factor, Coulomb-barrier lowering (ceiling) = 3.64
s0 factor, phonon-assisted hole tunnelling = 1.37
F at threshold with both hole-emission aids = 3.16e-05
band-to-band tunnelling exponent = 497 (mass 0.2 m_e)
impact-ionization probability per crossing = 2.3e-06
confinement level at threshold = 30.4 meV
n_s/N_c: threshold 3.6e-04, last row 1.7e-02
gate shift by interface charge, at most 10.4 mV
neutral-bulk diffusion current = 0.00124 nA/cm^2
n_i increase from 300 to 350 K: factor 27.8
```
